Heat flow across a superlattice: counting the interfaces

**Problem**

A superlattice repeats two layers many times. Layer A is 5 nm thick with conductivity 40 W/mK, and layer B is 5 nm thick with conductivity 30 W/mK. Every interface between them has conductance G = 500 MW/m²K: a heat flux q crossing it produces a temperature jump q/G. The temperatures meant here are the local ones just beside the interface.

(a) What is the conductivity k for heat flowing across the layers?

(b) Which raises k more, doubling G or doubling both layer conductivities?

(c) At what layer thickness do layers and interfaces resist equally?

(d) A core of 200 periods is heated uniformly. Its top is insulated, and a flux of 100 MW/m² leaves through its bottom face, held at 300 K. How hot does the top become?

Assume that the stated conductivities and the stated G hold within the stack, so that resistances in series add. A G measured at a single interface between thick layers need not hold there, because phonons crossing thin layers can keep their direction, frequency and even phase from one interface to the next.

**A tempting solution to (a)**

The repeating unit consists of two layers, and two layers meet at one interface. For unit area, a layer of thickness d has resistance d/k and an interface has resistance 1/G. In units of m²K/GW,

5/40 + 5/30 + 1/0.5 = 0.125 + 0.167 + 2.000 = 2.292.

The unit is 10 nm thick. Since 1 nm divided by 1 m²K/GW is 1 W/mK,

k = 10/2.292 = 4.36 W/mK.

**Where it fails**

The arithmetic is right, but the unit does not repeat. Placing copies of "A, interface, B" on top of one another gives

A | B A | B A | B …

where each bar is an interface. Between every B and the next A there is no bar, so heat would pass from B to A without a temperature jump. In the real stack that contact is an interface too. The repeating unit is "A, interface, B, interface".

A finite stack shows the same thing. N periods contain 2N layers and therefore 2N − 1 internal interfaces. Leaving out the contacts at the two ends, the conductivity is

k_N = N(dA + dB) / [N(dA/kA + dB/kB) + (2N − 1)/G].

Dividing numerator and denominator by N gives

k_N = (dA + dB) / [dA/kA + dB/kB + (2 − 1/N)/G].

For N = 1 this is the tempting answer, which is correct for a single pair of layers. For large N the number of interfaces per period tends to two.

**Solution to (a)**

In the steady state without heat sources, the same flux q crosses every plane. Over one period the temperature falls by

ΔT = q dA/kA + q/G + q dB/kB + q/G.

The conductivity of the stack is defined by q = k ΔT/(dA + dB). Inserting ΔT and cancelling q gives

k = (dA + dB) / (dA/kA + dB/kB + 2/G).

With the numbers, in m²K/GW,

0.125 + 0.167 + 4.000 = 4.292,

k = 10/4.292 = 2.33 W/mK.

This is far below the conductivity of either layer. The interfaces supply 4.000/4.292 = 93.2 % of the resistance.

The direction of the heat flow matters. Along the layers the temperature gradient is common to both and the fluxes add, weighted by thickness:

k_parallel = (dA kA + dB kB)/(dA + dB) = (5·40 + 5·30)/10 = 35 W/mK.

No interface has to be crossed, so G does not appear.

**Solution to (b)**

Doubling G at fixed layer conductivities halves the interface term:

k = 10/(0.292 + 2.000) = 4.36 W/mK.

This equals the tempting answer, because leaving out every second interface removes the same resistance as doubling G.

Doubling both layer conductivities at fixed G halves the layer term:

k = 10/(0.146 + 4.000) = 2.41 W/mK.

The first change nearly doubles k, while the second raises it by less than 4 %.

**Solution to (c)**

Let both layers have thickness d. Then

k(d) = 2d / [d(1/kA + 1/kB) + 2/G].

The two terms in the denominator are equal when

d* = (2/G) / (1/kA + 1/kB) = 4.000/(1/40 + 1/30) = 68.6 nm.

For d much larger than d* the interface term can be dropped, and k tends to

2/(1/kA + 1/kB) = 34.3 W/mK.

At d = d* the denominator is twice its layer part, so k is half this limit, 17.1 W/mK. For d much smaller than d* the layer term can be dropped, leaving

k ≈ G d.

In this regime k is proportional to the layer thickness and hardly depends on what the layers are made of, as long as G is unchanged. With the conductivities given, the 5 nm layers lie here. For poorly conducting layers, such as many alloys, d* is itself much smaller, and the layer material can matter even at 5 nm. The proportionality cannot continue down to layers as thin as the interfaces themselves, where a separate layer and a separate G lose their meaning.

**Solution to (d)**

Let x be the height above the bottom face, H = 2.0 µm the core thickness and q0 = 100 MW/m² the flux leaving. The heat crossing height x downwards is what is generated above it:

q(x) = q0 (1 − x/H).

Because heat flows downwards, temperature rises with x, at the rate dT/dx = q(x)/k. Integrating from 0 to H,

T(H) − T(0) = (q0/k) [x − x²/(2H)] taken from 0 to H = q0 H/(2k).

The factor 1/2 arises because the average flux is half the flux at the bottom. Numerically,

T(H) − T(0) = (100·10⁶ · 2.0·10⁻⁶)/(2 · 2.33) = 42.9 K,

so the top reaches about 343 K. Using the in-plane value of 35 W/mK by mistake would predict a rise of only 2.9 K.

This treats the stack as a smooth medium. The real profile is a staircase. At full flux the drop is 0.0125 K in layer A, 0.0167 K in layer B and 0.2 K at each interface. The core has 399 internal interfaces at heights jH/400, with j = 1 to 399, and their jumps add up to

0.2 K · Σ(1 − j/400) = 0.2 K · (399 − 199.5) = 39.9 K.

The smooth medium assigns 40.0 K to them, since it counts 400 interfaces at an average of half the full flux. A finite-volume solution of the heat equation with every layer resolved gives 42.8 K in total, lower than the smooth result by this same 0.1 K.

**What G must mean**

The answer to (a) depends on the definition of G, because the layers are thin for phonons. Take all phonons to have one speed v and one mean free path Λ, with k = CvΛ/3, where C is the heat capacity per volume. Rough values for a III-V semiconductor, C = 1.7 MJ/m³K and v = 3000 m/s, give Λ of about 24 nm in A and 18 nm in B. Both exceed 5 nm.

A two-stream model shows the consequence. Let I₊ and I₋ be the heat per area and time carried to the right and to the left, so that q = I₊ − I₋. In equilibrium half the phonons move to the right, and their mean velocity component along x is v/2, so each stream carries CvT/4. Out of equilibrium the local temperature is defined by the mean of the streams:

(I₊ + I₋)/2 = CvT/4.

Inside a layer, scattering turns one stream into the other over a length ℓ:

dI₊/dx = dI₋/dx = −(I₊ − I₋)/ℓ = −q/ℓ.

Subtracting the two equations shows that q is constant. Averaging them gives (Cv/4) dT/dx = −q/ℓ, which is Fourier's law with k = Cvℓ/4. Within this model it holds for any layer thickness, a simplification that comes from keeping only two streams.

At an interface, let a fraction t of each incident stream pass and the rest be reflected. Equal t in both directions is consistent with equilibrium because C and v are taken equal in A and B. With L and R for the left and right sides,

I₊R = t I₊L + (1 − t) I₋R.

Subtracting I₋R from both sides gives

q = t (I₊L − I₋R).

These two streams are the incident ones. If each is assigned its own temperature 4I/(Cv), the conductance is

G_inc = Cvt/4.

For the local temperatures, use I₋L = I₊L − q and I₊R = I₋R + q. The mean of the streams is I₊L − q/2 on the left and I₋R + q/2 on the right. Their difference is

I₊L − I₋R − q = q/t − q = q(1 − t)/t.

Multiplying by 4/(Cv) gives the local temperature jump, and dividing by q gives

1/G_loc = 4(1 − t)/(Cvt) = 1/G_inc − 4/(Cv).

The limit t = 1 shows why the local definition is needed. An imaginary plane inside a uniform crystal then has no local resistance, as it should, whereas 1/G_inc is still 4/(Cv). Adding 1/G_inc to the layer resistances would count that part wrongly.

If the given 500 MW/m²K were G_inc, the subtraction would be 4/(Cv) = 0.784 m²K/GW per interface:

k = 10/[0.292 + 2(2.000 − 0.784)] ≈ 3.7 W/mK.

If only half of C belonged to phonons that carry heat, with the layer conductivities held fixed, the subtraction would double and k would be roughly 9 W/mK, a value very sensitive to the rough C and v. Below a mobile share of about 0.39, reading 500 MW/m²K as G_inc would need t > 1 and is impossible. The value 2.33 W/mK therefore belongs to the local definition stated in the problem.

These figures are those of the two-stream model. Keeping all phonon directions, with diffuse interfaces and the same t, lowers 3.7 to about 3.6 W/mK, 9 to about 8 W/mK and 2.33 to 2.30 W/mK. In that fuller picture the temperature drop inside a 5 nm layer is 1.6 to 1.7 times q d/k. For layers thinner than Λ the division into a layer part and an interface part is therefore not sharp, although the total changes little.

**Comparison with a real device**

The thicknesses and heat flux are roughly those of the core of a III-V quantum-cascade laser, for which a cross-plane conductivity of a few W/mK is a realistic size. The layer conductivities suit pure binary compounds. Many such lasers use alloy layers, whose conductivity is far lower, and G here is an assumed order of magnitude. The following estimates each change one thing and keep G fixed.

- Mixing: let 1 nm at each interface be alloy of 5 W/mK, taken equally from both layers. The resistance becomes 4/40 + 4/30 + 2/5 + 4.000 = 4.633 m²K/GW, and k falls to 2.16 W/mK. Layers made wholly of this alloy would lower it further.
- Temperature: if the layer conductivities fall as 1/T, k at 343 K is 2.31 W/mK, a change of 1 %.
- Electrons: for 10¹⁷ cm⁻³ and a mobility of 1000 cm²/Vs, the Wiedemann–Franz law with the Lorenz number of a metal gives about 0.01 W/mK, which is negligible here.
- In-plane flow: suppose every phonon loses its directed motion at a boundary. Each layer conductivity is then multiplied by the average of 1 − exp(−s/Λ), where s is the path since the last boundary, taken over all heights and directions with the weight of their contribution to the heat flow. With the rough Λ found above, numerical averaging lowers k_parallel from 35 to about 13 W/mK. Longer free paths at the same layer conductivities would lower it further.

Phase memory is harder to assess. The estimate hv/(k_B T), with k_B the Boltzmann constant, gives a thermal wavelength of about 0.5 nm at 300 K. This is slightly below the shortest wavelength that the lattice of GaAs or InP allows, so phonons down to that limit are excited, and most lattice modes of these crystals have wavelengths between about 0.6 and 1.2 nm. Interface roughness of about 0.5 nm can scramble the phase of such waves on reflection. On transmission the phase shift depends on the difference between the wavevectors in the two layers, so for similar materials the phase is scrambled less than on reflection. Waves well below the first Bragg frequency of the stack, v/(2 · 10 nm) = 0.15 THz, are longer than 20 nm and may cross many interfaces coherently. This figure uses the rough average speed. Each acoustic branch has its own Bragg frequency, for example about 0.18 THz (transverse) and 0.26 THz (longitudinal) for 5 nm GaAs and 5 nm AlAs stacked along [001]. At the Bragg frequency itself, a regular stack of layers with different acoustic impedance (density times sound speed) reflects sound waves that travel straight across it. Heat carried coherently need not obey the series rule, and these estimates do not show how much of it there is.

Numbers in the example were calculated in double precision.
